# Orbital and Spin Sum Rules for 2p to d Circular Dichroism: test program

```python
"""XMCD sum rules for 2p -> d absorption, tested on operators and on spectra.

Result under test (electron expectation values, hbar = 1):
  (X3 + X2)/A   = -<Lz>/(2 nh)
  (X3 - 2 X2)/A = -(2/(3 nh)) (<Sz> + 7/2 <Tz>)
X3, X2: integrated I(+1) - I(-1) at the L3 and L2 edges; A: sum of the
integrated intensities over q = +1, 0, -1 and both edges; nh: d holes;
T = sum of s - 3 n (n.s), n the unit position vector.
q = +1 raises m by one. Intensities are in units of the squared radial integral.

The spectra come from a model d8 ion, treated as two holes. A one-electron
operator O acts on holes as -O^T (plus its trace); the Coulomb interaction of
two holes equals that of two electrons up to a constant for each shell filling.
"""
from math import factorial, pi, sqrt
import numpy as np
from scipy.special import lpmv

# ---------- angular matrix elements by quadrature on the sphere ----------
nodes, node_weights = np.polynomial.legendre.leggauss(12)
n_phi = 24
phi_axis = 2 * pi * np.arange(n_phi) / n_phi
cos_t, phi = [a.ravel() for a in np.meshgrid(nodes, phi_axis, indexing="ij")]
weights = np.repeat(node_weights, n_phi) * 2 * pi / n_phi
sin_t = np.sqrt(1 - cos_t**2)
unit_vector = [sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t]


def harmonic(l, m):
    a = abs(m)
    norm = sqrt((2*l + 1) / (4*pi) * factorial(l - a) / factorial(l + a))
    y = norm * lpmv(a, l, cos_t) * np.exp(1j * a * phi)
    return y if m >= 0 else (-1)**a * y.conj()


orbitals = [(l, m) for l in (1, 2) for m in range(-l, l + 1)]
Y = np.array([harmonic(l, m) for l, m in orbitals])


def element(f):
    return (Y.conj() * (weights * f)) @ Y.T


def c_tensor(k, q):
    return element(sqrt(4*pi / (2*k + 1)) * harmonic(k, q))


assert np.allclose(element(np.ones_like(phi)), np.eye(8), atol=1e-12)

# ---------- angular momentum and spin ----------
l_plus = np.zeros((8, 8), complex)
for i, (l, m) in enumerate(orbitals):
    if m < l:
        l_plus[i + 1, i] = sqrt(l*(l + 1) - m*(m + 1))
l_minus = l_plus.conj().T
l_vec = [(l_plus + l_minus)/2, (l_plus - l_minus)/2j,
         np.diag([complex(m) for _, m in orbitals])]
s_vec = [np.array([[0, 1], [1, 0]], complex)/2,
         np.array([[0, -1j], [1j, 0]])/2,
         np.array([[1, 0], [0, -1]], complex)/2]
p_orb = np.diag([1.0 if l == 1 else 0.0 for l, _ in orbitals])
d_orb = np.eye(8) - p_orb
id2, id16 = np.eye(2), np.eye(16)
P, D = np.kron(p_orb, id2), np.kron(d_orb, id2)
spin_orbit = sum(np.kron(a, b) for a, b in zip(l_vec, s_vec))
Lz = D @ np.kron(l_vec[2], id2)
Sz = D @ np.kron(np.eye(8), s_vec[2])
Tz = Sz - 3*sum(D @ np.kron(element(unit_vector[2]*unit_vector[k]), s_vec[k]) @ D
                for k in range(3))
LS = D @ spin_orbit
dipole = {q: D @ np.kron(c_tensor(1, q), id2) @ P for q in (-1, 0, 1)}

# ---------- operator identities ----------
strength = {1: lambda m: (m + 1)*(m + 2)/30, -1: lambda m: (m - 1)*(m - 2)/30,
            0: lambda m: (4 - m*m)/15}
for q in (-1, 0, 1):
    found = np.diag(dipole[q] @ dipole[q].conj().T).real[6::2]
    assert np.allclose(found, [strength[q](m) for m in range(-2, 3)], atol=1e-12)

levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c], levi[b, a, c] = 1, -1
n_mat = [element(v) for v in unit_vector]
for a in range(3):
    for b in range(3):
        through_p = d_orb @ n_mat[a] @ p_orb @ n_mat[b] @ d_orb
        anti = l_vec[a] @ l_vec[b] + l_vec[b] @ l_vec[a]
        formula = (4/15*(a == b)*np.eye(8) - anti/30
                   + 0.1j*sum(levi[a, b, c]*l_vec[c] for c in range(3)))
        assert np.allclose(through_p, d_orb @ formula, atol=1e-12)
        quad = d_orb @ ((a == b)*np.eye(8)
                        - 3*element(unit_vector[a]*unit_vector[b])) @ d_orb
        assert np.allclose(quad, 2/7*d_orb @ (anti/2 - 2*(a == b)*np.eye(8)),
                           atol=1e-12)
for k in range(3):
    direct = sum(q * d_orb @ c_tensor(1, q) @ p_orb @ l_vec[k] @ p_orb
                 @ c_tensor(1, q).conj().T @ d_orb for q in (-1, 1))
    anti = l_vec[2] @ l_vec[k] + l_vec[k] @ l_vec[2]
    assert np.allclose(direct, d_orb @ (anti/15 - 2/15*(k == 2)*np.eye(8)),
                       atol=1e-12)


def sandwich(core, polar):
    return sum((q if polar else 1) * dipole[q] @ core @ dipole[q].conj().T
               for q in (-1, 0, 1))


assert np.allclose(sandwich(id16, True), Lz/5, atol=1e-12)
assert np.allclose(sandwich(id16, False), 2/5*D, atol=1e-12)
assert np.allclose(sandwich(2*spin_orbit, True), 4/15*Sz + 14/15*Tz, atol=1e-12)
assert np.allclose(sandwich(2*spin_orbit, False), 2/5*LS, atol=1e-12)
p_half = P @ (id16 - 2*spin_orbit)/3
p_three_half = P @ (id16 + spin_orbit)*2/3
for proj, rank in ((p_half, 2), (p_three_half, 4)):
    assert np.allclose(proj @ proj, proj) and abs(np.trace(proj) - rank) < 1e-12

# ---------- two-hole model ion ----------


def pair_basis(pairs):
    basis = np.zeros((256, len(pairs)))
    for col, (a, b) in enumerate(pairs):
        basis[16*a + b, col], basis[16*b + a, col] = 1/sqrt(2), -1/sqrt(2)
    return basis


B_dd = pair_basis([(a, b) for a in range(6, 16) for b in range(a + 1, 16)])
B_pd = pair_basis([(a, b) for a in range(6) for b in range(6, 16)])


def on_holes(op):
    h = -op.T
    return np.kron(h, id16) + np.kron(id16, h)


def coulomb(k, left, right):
    """Rank-k interaction; left and right give the (final, initial) shells."""
    total = np.zeros((256, 256), complex)
    for q in range(-k, k + 1):
        first = left[0] @ np.kron(c_tensor(k, q), id2) @ left[1]
        second = right[0] @ np.kron(c_tensor(k, -q), id2) @ right[1]
        total += (-1)**q * np.kron(first, second)
    return total


F2dd, F4dd, F2pd, G1pd, G3pd = 10.0, 6.0, 6.0, 5.0, 3.0
zeta_d, zeta_p, ten_dq, axial, exchange = 0.1, 10.0, -0.5, -1.0, 0.1
cubic = c_tensor(4, 0) + sqrt(5/14)*(c_tensor(4, 4) + c_tensor(4, -4))
crystal = np.kron(2.1*ten_dq*cubic + axial*c_tensor(2, 0), id2)
h_d = zeta_d*LS + D @ crystal @ D - 2*exchange*Sz
V_dd = F2dd*coulomb(2, (D, D), (D, D)) + F4dd*coulomb(4, (D, D), (D, D))
V_pd = F2pd*(coulomb(2, (P, P), (D, D)) + coulomb(2, (D, D), (P, P)))
for k, G in ((1, G1pd), (3, G3pd)):
    V_pd = V_pd + G*(coulomb(k, (D, P), (P, D)) + coulomb(k, (P, D), (D, P)))

H_ground = B_dd.T @ (on_holes(h_d) + V_dd.T) @ B_dd
assert np.allclose(H_ground, H_ground.conj().T, atol=1e-10)
levels, states = np.linalg.eigh(H_ground)
ground, ground_gap = states[:, 0], levels[1] - levels[0]
assert ground_gap > 1e-3


def mean(op, state=ground):
    """Electron expectation value of an operator with zero trace in the d shell."""
    assert abs(np.trace(op)) < 1e-10
    return (state.conj() @ B_dd.T @ on_holes(op) @ B_dd @ state).real


nh = -(ground.conj() @ B_dd.T @ on_holes(D) @ B_dd @ ground).real
L, S, T, ls = mean(Lz), mean(Sz), mean(Tz), mean(LS)
S_eff = S + 3.5*T

# transition operators and interaction in the pair bases
V_final = B_pd.T @ V_pd.T @ B_pd
jump = {q: B_pd.T @ on_holes(dipole[q]) @ B_dd for q in (-1, 0, 1)}


def final_states(core_zeta, multiplet):
    H = B_pd.T @ on_holes(h_d + core_zeta*P @ spin_orbit) @ B_pd + multiplet*V_final
    assert np.allclose(H, H.conj().T, atol=1e-9)
    return np.linalg.eigh(H)


def intensities(final, state=ground, transitions=jump):
    """Integrated intensities [edge, q = -1, 0, 1]; edges split by energy order."""
    lines = np.array([abs(final.conj().T @ transitions[q] @ state)**2
                      for q in (-1, 0, 1)])
    # 4 x 10 states belong to the lower edge (L3), 2 x 10 to the upper one (L2)
    return np.array([lines[:, :40].sum(axis=1), lines[:, 40:].sum(axis=1)])


def extract(I):
    X3, X2 = I[:, 2] - I[:, 0]
    A = I.sum()
    return -2*nh*(X3 + X2)/A, -1.5*nh*(X3 - 2*X2)/A


energy_free, final_free = final_states(zeta_p, 0.0)
energy_full, final_full = final_states(zeta_p, 1.0)
gap_free = energy_free[40] - energy_free[39]
gap_full = energy_full[40] - energy_full[39]
I_free, I_full = intensities(final_free), intensities(final_full)
assert gap_free > 3 and gap_full > 3
L_free, S_free = extract(I_free)
L_full, S_full = extract(I_full)
assert abs(nh - 2) < 1e-10
assert abs(I_free.sum() - 0.4*nh) < 1e-9 and abs(I_full.sum() - 0.4*nh) < 1e-9
assert abs(L_free - L) < 1e-8 and abs(S_free - S_eff) < 1e-8
assert abs(L_full - L) < 1e-8
assert abs(S_full - S_eff) > 1e-3      # the spin rule is really disturbed
A3, A2 = I_free.sum(axis=1)
assert abs(A3 - 2*A2 + 0.4*ls) < 1e-8

# ---------- error of the spin rule against core spin-orbit coupling ----------
scan = {z: extract(intensities(final_states(z, 1.0)[1]))[1]
        for z in (10.0, 20.0, 40.0, 400.0, 800.0)}
ground_ratio = (scan[400.0] - S_eff)/(scan[800.0] - S_eff)

# First-order coefficient: the j mixing divided by the edge separation 3/2 zeta_p
core_32 = -B_pd.T @ on_holes(p_three_half) @ B_pd
assert np.allclose(core_32 @ core_32, core_32, atol=1e-10)
core_12 = np.eye(60) - core_32
mixing = core_32 @ V_final @ core_12 + core_12 @ V_final @ core_32
first_order_operator = 7.5*sum(q*jump[q].conj().T @ mixing @ jump[q] for q in (-1, 1))
first_order = np.array([(v.conj() @ first_order_operator @ v).real for v in states.T])

# Compare with diagonalized spectra of every d8 eigenstate
zeta_a, zeta_b = 4000.0, 8000.0
final_a, final_b = final_states(zeta_a, 1.0)[1], final_states(zeta_b, 1.0)[1]
true_spin = np.array([mean(Sz, v) + 3.5*mean(Tz, v) for v in states.T])
error_a = np.array([extract(intensities(final_a, v))[1] for v in states.T]) - true_spin
error_b = np.array([extract(intensities(final_b, v))[1] for v in states.T]) - true_spin
limit = 2*zeta_b*error_b - zeta_a*error_a      # removes the second-order term
assert np.max(abs(limit - first_order)) < 1e-3     # third order in 1/zeta_p remains
second_order = (zeta_a*error_a - zeta_b*error_b)[0]/(1/zeta_a - 1/zeta_b)
strongest = np.argmax(abs(first_order))
assert abs(first_order[strongest]) > 0.1
strong_ratio = error_a[strongest]/error_b[strongest]
assert abs(strong_ratio - 2) < 0.02

# ---------- linear polarization replaced by the mean of the circular ones ----------
I_q = I_full.sum(axis=0)
linear_excess = I_q[1] - (I_q[0] + I_q[2])/2
assert abs(linear_excess + mean(2*D - Lz @ Lz)/10) < 1e-9
L_circular = -2*nh*(I_q[2] - I_q[0])/(1.5*(I_q[0] + I_q[2]))

# ---------- unequal radial integrals of the two core levels ----------
kappa = 1.05
core_radial = p_three_half + sqrt(kappa)*p_half
jump_kappa = {q: B_pd.T @ on_holes(dipole[q] @ core_radial) @ B_dd for q in (-1, 0, 1)}
L_kappa, S_kappa = extract(intensities(final_free, ground, jump_kappa))
denominator = 3*nh + (kappa - 1)*(nh + ls)
assert abs(L_kappa - nh*(3*L + (kappa - 1)*(L - 4*S_eff/3))/denominator) < 1e-8
assert abs(S_kappa - nh*(3*S_eff - (kappa - 1)*(1.5*L - 2*S_eff))/denominator) < 1e-8

# ---------- spin-dependent radial integral, spherical collinear holes ----------
eta = 0.05
radial_spin = np.kron(np.eye(8), np.diag([sqrt(1 + eta), sqrt(1 - eta)]))


def apparent_polarization(up, down):
    holes = np.kron(d_orb, np.diag([up, down]))/5
    weigh = lambda W: np.trace(radial_spin @ W @ radial_spin @ holes).real
    spin_signal = weigh(sandwich(2*spin_orbit, True))
    # holes carry the opposite spin sign; the factor turns the ratio into 2 S/nh
    return -3*spin_signal/weigh(sandwich(id16, False))


pol_results = {}
for up, down in ((1.0, 3.0), (2.0, 2.0)):
    pol = (down - up)/(down + up)
    pol_results[pol] = apparent_polarization(up, down)
    assert abs(pol_results[pol] - (pol - eta)/(1 - pol*eta)) < 1e-10

# ---------- output ----------
print("MODEL d8 ION, input energies in eV")
print(f"F2dd, F4dd = {F2dd:.1f}, {F4dd:.1f} eV")
print(f"F2pd, G1pd, G3pd = {F2pd:.1f}, {G1pd:.1f}, {G3pd:.1f} eV")
print(f"spin-orbit zeta_d, zeta_p = {zeta_d:.1f}, {zeta_p:.1f} eV")
print(f"cubic splitting 10Dq (tetrahedral sign) = {ten_dq:.1f} eV")
print(f"axial field, coefficient of C(2,0) = {axial:.1f} eV")
print(f"exchange field b in -2 b s_z = {exchange:.1f} eV")
print("GROUND STATE (moments in hbar)")
print(f"gap to first excited state = {ground_gap:.4f} eV")
print(f"number of d holes = {nh:.4f}")
print(f"<Lz> = {L:.5f}")
print(f"<Sz> = {S:.5f}")
print(f"<Tz> = {T:.5f}")
print(f"<Sz> + 7/2 <Tz> = {S_eff:.5f}")
print(f"<sum l.s> = {ls:.5f} hbar^2")
print("INTEGRATED INTENSITIES in R^2, columns q = -1, 0, +1")
for name, I in (("no p-d multiplet", I_free), ("with p-d multiplet", I_full)):
    for edge, row in zip(("L3", "L2"), I):
        print(f"{name}, {edge}: " + "  ".join(f"{v:.5f}" for v in row))
    print(f"{name}, X3, X2, A: {I[0,2]-I[0,0]:.5f}  {I[1,2]-I[1,0]:.5f}  {I.sum():.5f}")
print(f"edge gap without, with multiplet = {gap_free:.3f}, {gap_full:.3f} eV")
print("MOMENTS FROM THE SPECTRA (hbar)")
print(f"no multiplet: Lz = {L_free:.5f}, Sz + 7/2 Tz = {S_free:.5f}")
print(f"with multiplet: Lz = {L_full:.5f}, Sz + 7/2 Tz = {S_full:.5f}")
for z, value in scan.items():
    print(f"zeta_p = {z:.0f} eV: Sz + 7/2 Tz = {value:.6f}, "
          f"error = {100*(value/S_eff - 1):.4f} %")
print(f"ground state, error at 400 eV / error at 800 eV = {ground_ratio:.4f}")
print(f"ground state, first-order coefficient c1 = {first_order[0]:.5f} hbar eV")
print(f"ground state, second-order coefficient c2 = {second_order:.3f} hbar eV^2")
print(f"largest c1 among the d8 eigenstates = {first_order[strongest]:.5f} hbar eV")
print(f"  its error at 4000 eV / error at 8000 eV = {strong_ratio:.5f}")
print("BROKEN ASSUMPTIONS")
print(f"I0 - (I+ + I-)/2 = {linear_excess:.5f} R^2")
print(f"Lz with A replaced by 3/2 (I+ + I-) = {L_circular:.5f} hbar")
print(f"kappa = R^2(2p1/2)/R^2(2p3/2) = {kappa:.2f}")
print(f"  apparent Lz = {L_kappa:.5f}, Sz + 7/2 Tz = {S_kappa:.5f} hbar")
print(f"eta, up-down contrast of R^2 = {eta:.2f}; four spherical holes")
for pol, seen in pol_results.items():
    print(f"  polarization {pol:.2f} seen as {seen:.5f}; "
          f"Sz {2*pol:.2f} seen as {2*seen:.5f} hbar")
print("PASS")
```

Output:

```
MODEL d8 ION, input energies in eV
F2dd, F4dd = 10.0, 6.0 eV
F2pd, G1pd, G3pd = 6.0, 5.0, 3.0 eV
spin-orbit zeta_d, zeta_p = 0.1, 10.0 eV
cubic splitting 10Dq (tetrahedral sign) = -0.5 eV
axial field, coefficient of C(2,0) = -1.0 eV
exchange field b in -2 b s_z = 0.1 eV
GROUND STATE (moments in hbar)
gap to first excited state = 0.1847 eV
number of d holes = 2.0000
<Lz> = 2.39304
<Sz> = 0.99116
<Tz> = 0.15240
<Sz> + 7/2 <Tz> = 1.52455
<sum l.s> = -1.34173 hbar^2
INTEGRATED INTENSITIES in R^2, columns q = -1, 0, +1
no p-d multiplet, L3: 0.48202  0.20279  0.02743
no p-d multiplet, L2: 0.05395  0.00388  0.02993
no p-d multiplet, X3, X2, A: -0.45459  -0.02402  0.80000
with p-d multiplet, L3: 0.48625  0.20299  0.02989
with p-d multiplet, L2: 0.04972  0.00368  0.02747
with p-d multiplet, X3, X2, A: -0.45636  -0.02225  0.80000
edge gap without, with multiplet = 13.686, 11.440 eV
MOMENTS FROM THE SPECTRA (hbar)
no multiplet: Lz = 2.39304, Sz + 7/2 Tz = 1.52455
with multiplet: Lz = 2.39304, Sz + 7/2 Tz = 1.54449
zeta_p = 10 eV: Sz + 7/2 Tz = 1.544490, error = 1.3081 %
zeta_p = 20 eV: Sz + 7/2 Tz = 1.528875, error = 0.2838 %
zeta_p = 40 eV: Sz + 7/2 Tz = 1.525329, error = 0.0512 %
zeta_p = 400 eV: Sz + 7/2 Tz = 1.524506, error = -0.0027 %
zeta_p = 800 eV: Sz + 7/2 Tz = 1.524523, error = -0.0016 %
ground state, error at 400 eV / error at 800 eV = 1.7310
ground state, first-order coefficient c1 = -0.02197 hbar eV
ground state, second-order coefficient c2 = 2.076 hbar eV^2
largest c1 among the d8 eigenstates = 5.58648 hbar eV
  its error at 4000 eV / error at 8000 eV = 2.00029
BROKEN ASSUMPTIONS
I0 - (I+ + I-)/2 = -0.09000 R^2
Lz with A replaced by 3/2 (I+ + I-) = 2.15105 hbar
kappa = R^2(2p1/2)/R^2(2p3/2) = 1.05
  apparent Lz = 2.38595, Sz + 7/2 Tz = 1.50727 hbar
eta, up-down contrast of R^2 = 0.05; four spherical holes
  polarization 0.50 seen as 0.46154; Sz 1.00 seen as 0.92308 hbar
  polarization 0.00 seen as -0.05000; Sz 0.00 seen as -0.10000 hbar
PASS
```
